# Pinning of a Luttinger liquid by a shallow lattice

## The model

**Student:** Why should an arbitrarily weak lattice open a gap in one Luttinger liquid and leave another gapless?

**Lecturer:** Take spinless bosons on an infinite line at zero temperature, with mean density $\rho_0=1/d$ in a lattice $V_0\cos^2(\pi x/d)$, and set $\hbar=1$. With $\theta$ the boson phase, the long-wavelength description is

$$\rho=\rho_0-\frac{\partial_x\phi}{\pi}+2\rho_0A\cos(2\pi\rho_0x-2\phi),\qquad [\phi(x),\partial_{x'}\theta(x')]=i\pi\delta(x-x'),$$

where the amplitude $A$ depends on a short-distance cutoff $a$. Keeping the lattice term that does not oscillate with $x$ gives

$$H=\frac{v}{2\pi}\int dx\left[K(\partial_x\theta)^2+\frac{(\partial_x\phi)^2}{K}\right]+g\int dx\,\cos2\phi, \tag{1}$$

with sound velocity $v$, Luttinger parameter $K$ and $g=AV_0\rho_0/2$. Integrating out $\theta$ in imaginary time $\tau$, with $\mathbf r=(x,v\tau)$, leaves

$$S=\int d^2r\left[\frac{(\nabla\phi)^2}{2\pi K}+\frac gv\cos2\phi\right]. \tag{2}$$

At $g=0$ the propagator is $\pi K/q^2$, or $G(r)=-(K/2)\ln r+\text{const}$ at large $r$. We fix the meaning of $a$ by

$$C(r)=\langle e^{2i\phi(\mathbf r)}e^{-2i\phi(0)}\rangle=e^{-4[G(0)-G(r)]}\to(a^2/r^2)^K,$$

and define the dimensionless coupling $y=\pi ga^2/v$. Bare values are written $K_0$ and $y_0$.

## Route 1: eliminating short-wavelength modes

**Lecturer:** Cut the propagator off smoothly as $\pi Kf(qa)/q^2$, with $f(0)=1$ and $f$ rapidly decaying. Raising $a$ to $ae^{dl}$ splits off a fast field $\eta$ with propagator $G_\eta(q)=-\pi K\,dl\,af'(qa)/q$. Its variance is

$$\langle\eta^2\rangle=-\frac{K\,dl}{2}\int_0^\infty f'(s)\,ds=\frac K2\,dl.$$

Averaging over $\eta$ multiplies the cosine by $e^{-2\langle\eta^2\rangle}=1-K\,dl$, while $a^2$ grows by $1+2\,dl$. Hence $dy/dl=(2-K)y$.

**Student:** That treats $K$ as fixed, although a lattice should change the compressibility.

**Lecturer:** The change comes from the second cumulant. To first order in $dl$, with $\phi_{1,2}$ the slow field at two points a distance $r$ apart, it adds

$$S_2=-\frac{g^2}{v^2}\int d^2r_1\,d^2r_2\;G_\eta(r)\left[\cos2(\phi_1-\phi_2)-\cos2(\phi_1+\phi_2)\right].$$

The last term generates $\cos4\phi$, whose scaling dimension is four times $K$ and exceeds two for $K>1/2$. It is then irrelevant, and we drop it.

**Student:** You cannot simply expand the other cosine, because $\phi_1-\phi_2$ still fluctuates.

**Lecturer:** So extract the fluctuations first by normal ordering, which produces the factor $C(r)$. The normal-ordered cosine expands as $1-2(\mathbf r\cdot\nabla\phi)^2$, with angular average $1-r^2(\nabla\phi)^2$. Comparison with (2) gives

$$d(1/K)=2\pi\frac{g^2}{v^2}\int d^2r\;r^2G_\eta(r)\,C(r).$$

Since $C$ is a function of $r/a$, the cutoff step changes $\ln C$ by $-r\,\partial_r\ln C\,dl$. By its definition that change also equals $2[K\,dl-2G_\eta(r)]$. Eliminating $G_\eta$,

$$\frac{d(1/K)}{dl}=\frac{\pi^2g^2}{v^2}\int_0^\infty dr\;(r^2)^{2-K}\,\partial_r\!\left[(r^2)^KC\right]\equiv B(K)\,y^2 .$$

**Student:** Then the coefficient depends on your choice of $f$.

**Lecturer:** At $K=2$ the integrand is a total derivative and the integral is $a^4$, so $B(2)=1$ for any such $f$. Elsewhere take a Gaussian $f$, which makes $G_\eta(r)$ and hence $B$ positive. Absorbing $\sqrt B$ into $y$ alters $dy/dl$ at order $y^3$. Through second order, therefore,

$$\frac{dy}{dl}=(2-K)\,y,\qquad \frac{dK}{dl}=-K^2y^2. \tag{3}$$

If $y$ reaches order one at $l=l^*$, we take $\phi$ to be pinned in a minimum of the cosine. The curvature there gives a mass on the scale of the running cutoff, so the gap is $\Delta\sim(v/a)e^{-l^*}$, with $a$ the bare cutoff.

## Route 2: screening in a Coulomb gas

**Student:** Can you reach the same result without splitting the field into modes?

**Lecturer:** Expand the partition function in $g$, writing each cosine as a sum of exponentials $e^{2is\phi}$ with $s=\pm1$. On the infinite plane the Gaussian average vanishes unless the signs add to zero, which leaves

$$\frac{\mathcal Z}{\mathcal Z_{g=0}}=\sum_N\frac{z^{2N}}{(N!)^2}\int\prod_{j=1}^{2N}\frac{d^2r_j}{a^2}\prod_{i<j}\left(\frac{r_{ij}}{a}\right)^{2K_0s_is_j},\qquad z=\frac{ga^2}{2v}=\frac{y_0}{2\pi}.$$

The cutoff is now a hard core, $r_{ij}>a$. This is a classical gas of charges $s_j$ at unit temperature and fugacity $z$. A unit charge produces the field $2K_0/r$, so $\nabla\cdot\boldsymbol{\mathcal E}$ is $4\pi K_0$ times the charge density.

For small $z$, treat the gas as dilute neutral pairs. Pairs smaller than $r$ polarise and reduce the force at distance $r$ to $(2/r)K(r)$. The energy of a pair, and the number of pairs per area with size in $dr$, are then

$$U(r)=2\int_a^rK(r')\frac{dr'}{r'},\qquad dn_p=\frac{z^2}{a^4}\,e^{-U(r)}\,2\pi r\,dr .$$

A weak field weights a pair at angle $\alpha$ by $e^{\mathcal Er\cos\alpha}$ and induces the mean dipole $r^2\mathcal E/2$. The susceptibility therefore grows by $d\chi=r^2dn_p/2$. Gauss's law with the polarisation $\chi\mathcal E$ gives $1/K=1/K_0+4\pi\chi$. With $l=\ln(r/a)$ this is the self-consistency condition

$$\frac1{K(l)}=\frac1{K_0}+4\pi^2z^2\int_0^l dl'\,\exp\!\left[4l'-2\int_0^{l'}K\,dl''\right]. \tag{4}$$

**Student:** Why should a screened charge be the Luttinger parameter?

**Lecturer:** Inserting $e^{\pm2i\epsilon\phi}$ at two points adds test charges $\pm\epsilon$. For small $\epsilon$ their correlation decays as $r^{-2\epsilon^2K(\infty)}$, which is that of a Luttinger liquid with parameter $K(\infty)$.

The integral in (4) diverges if $K$ falls below 2, so a gapless liquid needs $K(\infty)\ge2$. Now define

$$y(l)=2\pi z\,\exp\!\left[2l-\int_0^lK\,dl'\right].$$

Differentiating this definition gives $dy/dl=(2-K)y$, and differentiating (4) gives $d(1/K)/dl=y^2$. These are equations (3), with the same normalisation of $y$ at $K=2$, where $B=1$.

**Student:** But where is the gap in a classical gas?

**Lecturer:** The number of pairs per unit $l$ in an area $r^2$ is $r^2\,dn_p/dl=y^2/2\pi$. Pairs thus begin to overlap at the size $\xi=ae^{l^*}$ where $y$ is of order one. We take them to unbind there into a plasma of density of order $\xi^{-2}$, whose Debye length is of order $\xi$. Exponential decay along $v\tau$ means a gap $\Delta\sim v/\xi$, as in Route 1.

## The transition and the gap

**Student:** If $K$ decreases during the flow, the boundary cannot lie at $K_0=2$.

**Lecturer:** It lies there in the limit $y_0\to0$. Put $X=K-2$ and $Y=2y$. For small $X$ and $Y$, equations (3) take the Berezinskii–Kosterlitz–Thouless (BKT) form

$$\frac{dX}{dl}=-Y^2,\qquad\frac{dY}{dl}=-XY,$$

which conserves $X^2-Y^2$. For $X_0\ge Y_0$ the lattice scales away and $K\to2+\sqrt{X_0^2-Y_0^2}$. Otherwise $Y$ eventually grows and the liquid is pinned. The critical bare value is

$$K_c=2+2y_0,$$

and on this line the renormalised parameter tends to $K^*=2$.

For fixed $K_0<2$ and $y_0\ll2-K_0$, the coupling grows as $y=y_0e^{(2-K_0)l}$. Meanwhile $K$ drops by $K_0^2(y^2-y_0^2)/[2(2-K_0)]$, which stays small up to a fixed small $y$. The remaining stretch of the flow is independent of $y_0$ as $y_0\to0$, so

$$\Delta\propto\frac va\,y_0^{1/(2-K_0)} .$$

**Student:** That exponent diverges at $K_0=2$.

**Lecturer:** There the condition $y_0\ll2-K_0$ is violated, so keep both equations. Let $\delta=K_c-K_0$ with $0<\delta\ll y_0\ll1$. The invariant is $\kappa^2=Y^2-X^2\simeq4y_0\delta$, and $dX/dl=-(X^2+\kappa^2)$. Integrating down to a fixed negative value $X_1$,

$$l^*\simeq\frac1\kappa\left[\arctan\frac{X_0}{\kappa}+\arctan\frac{|X_1|}{\kappa}\right]\simeq\frac\pi\kappa .$$

To leading order in the exponent,

$$\Delta\sim\frac va\,e^{-b/\sqrt\delta},\qquad b=\frac{\pi}{2\sqrt{y_0}} .$$

## Doping

**Student:** Then $K=2$ should also mark the edge of the insulator when I add particles.

**Lecturer:** That is a different transition, the commensurate–incommensurate one. The minima of the cosine are $\pi$ apart, so an extra particle is a kink across which $\phi$ falls by $\pi$. Let $\Delta$ be its rest energy. Rotational invariance of (2) gives the dispersion $E(p)=\sqrt{\Delta^2+v^2p^2}$, and kinks enter once the chemical potential $\mu$, measured from mid-gap, exceeds $\Delta$.

Assume that kinks repel over a finite range. As their density $n$ tends to zero, so do their momenta, and collisions become total reflections. They then have the spectrum of free fermions filled to $p=\pi n$, so

$$\mu=E(\pi n),\qquad n\simeq\frac{\sqrt{2\Delta(\mu-\Delta)}}{\pi v}.$$

The sound velocity of this Fermi sea is $u=E'(\pi n)$, hence $d\mu/dn=\pi u$. The $(\partial_x\phi)^2$ term of (1), written for velocity $u$, gives $d\mu/dn=\pi u/K$. Therefore $K\to1$ as $n\to0$.

**Student:** But 1 is below 2, so the lattice should pin it again.

**Lecturer:** At finite $n$ the field acquires the slope $-\pi n$. In terms of the fluctuation about that slope the cosine reads $\cos(2\phi-2\pi nx)$, which averages to zero over lengths beyond $1/n$ and stops driving the flow.

## Caesium tubes

**Student:** How does this become a condition on atoms in a tube?

**Lecturer:** Let atoms of mass $m$ occupy one transverse mode and repel through $g_1\delta(x)$. Restoring $\hbar$, define $\gamma=mg_1/\hbar^2\rho_0$. We take $K_0$ from the lattice-free Lieb–Liniger ground state, whose Bethe-ansatz solution, with parameter $\lambda$, is

$$Z(s)=1+\frac1\pi\int_{-1}^1\frac{\lambda\,Z(t)\,dt}{\lambda^2+(s-t)^2},\qquad \gamma=\frac{2\pi\lambda}{\int_{-1}^1Z\,ds},\qquad K_0=Z(1)^2 .$$

Solved numerically, it shows $K_0$ falling through 2 as $\gamma$ rises through $\gamma_c=$ 3.51. Beyond that point an arbitrarily weak commensurate lattice pins the gas.

For Cs-133, with $m=$ 132.905 amu and $d=$ 532 nm, this means $g_1=$ 3.33 × 10⁻³⁷ J m. The recoil energy $E_R=\pi^2\hbar^2/2md^2$ is $h$ times 1.33 kHz. Galilean invariance gives $v=\pi\hbar\rho_0/mK_0$, or 1.41 mm/s at $K_0=2$, where the choice $a=d$ yields $y_0=\pi^2AV_0/2E_R$.

With an assumed amplitude $A=$ 0.05 and $V_0/E_R=$ 0.4, the model has $y_0=$ 0.099. To leading order in $y_0$ it gives $b=$ 5.0 and $K_c=$ 2.2, which lowers the critical $\gamma$ to 2.8.

## What each route assumes

**Student:** The routes agree, but do they rest on the same premises?

**Lecturer:** They share the Hamiltonian (1), zero temperature, infinite length, one atom per site and $y_0\ll1$.

Route 1 assumes a smooth cutoff and a cumulant expansion through $y^2$. It drops higher gradients and $\cos4\phi$, which requires $K>1/2$. Its gap rests on the premise that a runaway flow ends in a pinned field.

Route 2 assumes a hard core and dilute pairs, with smaller pairs acting on larger ones as a linear dielectric. Its gap rests on the premise that overlapping pairs form a Debye plasma.

Both stop at $y$ of order one, so they fix how $\Delta$ scales and leave its prefactor open. The limit $K\to1$ under doping takes the gap from either route and adds the premise of dilute kinks with finite-range repulsion.